**Free-fermion test of the Pokrovsky–Talapov wall density**

The program tests the law ρ = √(2Σm)/(πk_BT) for noncrossing domain walls just above threshold. Here ρ is the number of walls per length, Σ the wall stiffness, m = Kb(δ−δc) the free-energy gain per wall length, K the layer modulus, b the displacement across a wall and δ the misfit. It asserts that the largest eigenvalues of explicitly enumerated many-wall transfer matrices equal the free-fermion products, and that the filling of an 8000-site lattice follows the square root within 1.5%. Further assertions cover the wall energy and stiffness, the Gaussian path kernel, three walls in a box, direct and inverse-square repulsion, and the harmonic thermal shift of the wall free energy. For round, assumed parameters at 300 K, which are not fitted to a particular surface, the output gives spacings of 40, 20 and 10 nm as the excess misfit grows fourfold at each step. It also shows that substrate repulsion multiplies the density by about 0.72, and that thermal motion lowers the wall free energy by about 35% in a harmonic estimate that treats each row as continuous along its length. With discrete atoms the reduction is smaller, about 28% for a triangular lattice with the same moduli and one displacement component. The threshold and amplitude for these parameters are therefore rough, while the square-root form holds in the dilute limit under the stated assumptions.

## Numerical verification

```python
"""Result under test: noncrossing thermally wandering domain walls are free
fermions, and their density just above threshold is
    rho = sqrt(2*Sigma*m)/(pi*kT),   m = K*b*(delta - delta_c).
Symbols: rho walls per length; Sigma wall stiffness; m free-energy gain per wall
length; K, G layer moduli for u_x and u_y; b displacement across one wall;
V corrugation amplitude per area; delta misfit; xi wall width scale;
d spacing of atomic rows. Energies in eV, lengths in nm.
Material parameters are round assumed values, not fitted to a particular surface.
"""
import itertools
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import eigh_tridiagonal
from scipy.optimize import minimize_scalar
from scipy.sparse import csr_matrix
from scipy.sparse.linalg import eigsh

pi = np.pi
T = 300.0
kT = const.k * T / const.e
b, K, V = 0.26, 10.0, 0.05
G = K / 3
d = 1.5 * b
atom_area = d * np.sqrt(3) * b
young_GPa, poisson = 130.0, 0.34

# ---------- single wall: energy and stiffness ----------
eps0 = 4 * b * np.sqrt(K * V) / pi
xi = b / (2 * pi) * np.sqrt(K / V)
Sigma = eps0 * G / K


def tilted_wall_energy(t):
    """Energy per unit y of a wall of slope t, from the first integral."""
    return quad(lambda u: np.sqrt(2 * (K + G * t * t) * V
                                  * (1 - np.cos(2 * pi * u / b))), 0, b)[0]


t = 0.02
curvature = (tilted_wall_energy(t) - 2 * tilted_wall_energy(0)
             + tilted_wall_energy(-t)) / t**2
assert abs(tilted_wall_energy(0) / eps0 - 1) < 1e-8
assert abs(curvature / Sigma - 1) < 1e-3   # finite-difference error of order t^2

# ---------- path weight gives the Schroedinger generator ----------
ring, npts, dy = 20.0, 200, 1.0
x = np.arange(npts) * ring / npts
sep = np.abs(x[:, None] - x[None, :])
sep = np.minimum(sep, ring - sep)
ev = np.linalg.eigvalsh(np.exp(-Sigma * sep**2 / (2 * kT * dy)))
rate_kernel = -np.log(ev[-2] / ev[-1]) / dy
rate_formula = kT / (2 * Sigma) * (2 * pi / ring)**2
assert abs(rate_kernel / rate_formula - 1) < 1e-6

# ---------- three noncrossing walls in a box, ordered sector only ----------
n = 30
states = list(itertools.combinations(range(n), 3))
index = {s: i for i, s in enumerate(states)}
rows, cols, vals = [], [], []
for s, i in index.items():
    rows.append(i), cols.append(i), vals.append(6.0)
    for p in range(3):
        for step in (-1, 1):
            q = list(s)
            q[p] += step
            j = index.get(tuple(q))
            if j is not None:
                rows.append(i), cols.append(j), vals.append(-1.0)
lap = csr_matrix((vals, (rows, cols)), shape=(len(states),) * 2)
e3 = eigsh(lap.tocsc(), k=1, sigma=0, return_eigenvectors=False)[0]
e3_units = e3 * (n + 1)**2 / pi**2
assert abs(e3_units / (1 + 4 + 9) - 1) < 0.01   # grid error about 0.6 percent


# ---------- lattice walls: explicit many-wall transfer matrix ----------
def top_eigenvalue(M, N):
    """Largest eigenvalue for N walls stepping +1 or -1 per row, no collisions."""
    conf = [s for s in itertools.combinations(range(M), N)
            if len({v % 2 for v in s}) == 1]
    idx = {s: i for i, s in enumerate(conf)}
    mat = np.zeros((len(conf),) * 2)
    for s, i in idx.items():
        for mv in itertools.product((-1, 1), repeat=N):
            j = idx.get(tuple(a + c for a, c in zip(s, mv)))
            if j is not None:
                mat[j, i] += 1
    return np.linalg.eigvalsh(mat)[-1]


M = 12
tops = [1.0] + [top_eigenvalue(M, N) for N in range(1, 7)]
for N in range(1, 7):
    fermi = np.prod(2 * np.cos(pi * np.arange(1, N + 1) / (M + 1)))
    assert abs(tops[N] / fermi - 1) < 1e-9
fermi3 = np.prod(2 * np.cos(pi * np.arange(1, 4) / (M + 1)))
for w in (0.45, 0.6, 0.8, 1.2):
    best = int(np.argmax([N * np.log(w) + np.log(tops[N]) for N in range(7)]))
    expected = int((M + 1) * np.arccos(min(1, 1 / (2 * w))) / pi)
    assert best == expected

# filling of a wide lattice; gain = m*(row height)/kT, stiffness = kT*row/site^2
Mbig, filling = 8000, []
for gain in (0.001, 0.004):
    lev = eigh_tridiagonal(np.zeros(Mbig), np.full(Mbig - 1, np.exp(gain) / 2),
                           eigvals_only=True, select='v', select_range=(1.0, 2.0))
    filling.append((gain, len(lev), Mbig * np.sqrt(2 * gain) / pi))
    assert abs(len(lev) / filling[-1][2] - 1) < 0.015   # one wall in about 100
below = eigh_tridiagonal(np.zeros(400), np.full(399, np.exp(-0.001) / 2),
                         eigvals_only=True)
assert below.max() < 1

# ---------- direct repulsion: periodic array of static walls ----------
C = 1e-3
root = lambda p: np.sqrt(2 * (2 * np.sin(p / 2)**2 + C))
spacing = 2 * quad(lambda p: 1 / root(p), 0, pi, epsabs=1e-12, limit=200)[0]
energy = 2 * quad(root, 0, pi, epsabs=1e-12, limit=200)[0] - C * spacing
repulsion_ratio = (energy / 8 - 1) / (4 * np.exp(-spacing))
assert abs(repulsion_ratio - 1) < 0.01   # next term is of order C*log(C)

# ---------- scattering length acts as excluded width ----------
kappa = np.sqrt(4 * eps0 * Sigma) / kT
a_eff = 2 * xi * (np.log(kappa * xi) + np.euler_gamma)
Lr, nr = 40.0, 4000
h = Lr / (nr + 1)
r = h * np.arange(1, nr + 1)
pot = kappa**2 * (np.exp(-r / xi) + np.exp(-(Lr - r) / xi))
k2 = eigh_tridiagonal(2 / h**2 + pot, np.full(nr - 1, -1 / h**2),
                      eigvals_only=True, select='i', select_range=(0, 0))[0]
k_num, k_rod = np.sqrt(k2), pi / (Lr - 2 * a_eff)
assert abs(k_num / k_rod - 1) < 1e-3   # cubic term of the phase shift

# ---------- repulsion through the substrate, A/r^2 ----------
young = young_GPa * 1e9 / const.e * 1e-27
c_el = 2 * (1 - poisson**2) / (pi * young)
dipole = K * b
A = c_el * dipole**2
s0, r0 = 0.1, 20.0
pair = 0.0
for f1, x1 in ((-1, -s0 / 2), (1, s0 / 2)):
    for f2, x2 in ((-1, r0 - s0 / 2), (1, r0 + s0 / 2)):
        pair += f1 * f2 * (dipole / s0)**2 * c_el * np.log(abs(x1 - x2))
assert abs(pair / (A / r0**2) - 1) < 1e-3
coupling = A * Sigma / kT**2
lam = 0.5 * (1 + np.sqrt(1 + 4 * coupling))


def local_energy(pos, lam, h=1e-3):
    """(H psi)/psi on a ring of length 2*pi for the inverse-square model."""
    pairs = list(itertools.combinations(range(len(pos)), 2))
    psi = lambda q: np.prod([abs(np.sin((q[i] - q[j]) / 2))**lam
                             for i, j in pairs])
    base, kin = psi(pos), 0.0
    for i in range(len(pos)):
        e = np.zeros(len(pos))
        e[i] = h
        kin -= (psi(pos + e) - 2 * base + psi(pos - e)) / h**2
    inv = sum(0.25 / np.sin((pos[i] - pos[j]) / 2)**2 for i, j in pairs)
    return kin / base + 2 * lam * (lam - 1) * inv


for pos in ([0.1, 1.4, 3.3, 4.9], [0.3, 1.9, 2.8, 5.0]):
    for lm in (1.0, lam):
        want = lm**2 * 4 * (4**2 - 1) / 12
        assert abs(local_energy(np.array(pos), lm) / want - 1) < 1e-4


# ---------- atomic rows: pinning and thermal shift of the wall ----------
def relax_rows(nrow):
    """Stationary wall in a chain of rows; returns energy, Hessian, reference."""
    xr = (np.arange(nrow) - (nrow - 1) / 2) * d
    u = 2 * b / pi * np.arctan(np.exp(xr / xi))
    g = 2 * pi / b
    spring = K / d * (2 * np.eye(nrow) - np.eye(nrow, k=1) - np.eye(nrow, k=-1))
    edge = np.zeros(nrow)
    edge[-1] = K / d * b
    for _ in range(30):
        force = spring @ u - edge + V * d * g * np.sin(g * u)
        hess = spring + np.diag(V * d * g**2 * np.cos(g * u))
        if np.abs(force).max() < 1e-13:
            break
        u = u - np.linalg.solve(hess, force)
    assert np.abs(force).max() < 1e-11
    full = np.concatenate(([0.0], u, [b]))
    en = K / (2 * d) * np.sum(np.diff(full)**2) + V * d * np.sum(1 - np.cos(g * u))
    return en, hess, spring + V * d * g**2 * np.eye(nrow)


def thermal_shift(hess, ref):
    """Harmonic free energy per wall length, all wave numbers along y."""
    w1 = np.sqrt(np.clip(np.linalg.eigvalsh(hess), 0, None))
    w0 = np.sqrt(np.linalg.eigvalsh(ref))
    return 0.5 * kT * (w1.sum() - w0.sum()) / np.sqrt(G * d)


e_min, hess, ref = relax_rows(40)
e_top = relax_rows(41)[0]
pinning = abs(e_top - e_min)
wander_scale = (kT * 2 * pi / d)**2 / (2 * Sigma)
assert abs(e_min / eps0 - 1) < 0.02
shift40 = thermal_shift(hess, ref)
shift80 = thermal_shift(*relax_rows(80)[1:])
one = np.eye(40)
logdet = lambda q: (np.linalg.slogdet(hess + G * d * q * q * one)[1]
                    - np.linalg.slogdet(ref + G * d * q * q * one)[1])
integral = (quad(logdet, 0, 5, limit=100)[0]
            + quad(logdet, 5, np.inf, limit=100)[0])
shift_direct = kT * integral / (2 * pi)
assert abs(shift_direct / shift40 - 1) < 2e-3   # logarithm at small q
assert abs(shift80 / shift40 - 1) < 1e-3


# ---------- worked example ----------
def density_min(m, width):
    """Density that minimizes the free energy per area."""
    top = 0.5 / width if width > 0 else 0.5
    f = lambda p: -p + pi**2 * kT**2 * p**3 / (6 * Sigma * m * (1 - width * p)**2)
    return minimize_scalar(f, bounds=(1e-6, top), method='bounded',
                           options={'xatol': 1e-10}).x


delta_c = eps0 / (K * b)
to_Nm = const.e * 1e18
print(f"temperature {T:.0f} K, kT = {kT:.5f} eV")
print(f"b = {b} nm, row spacing d = {d:.3f} nm")
print(f"K = {K} eV/nm^2, G = {G:.3f} eV/nm^2, V = {V} eV/nm^2")
print(f"corrugation per atom 2V*area = {2e3*V*atom_area:.1f} meV")
print(f"wall energy eps0 = {eps0:.4f} eV/nm")
print(f"wall width scale xi = {xi:.4f} nm")
print(f"stiffness Sigma = {Sigma:.5f} eV/nm")
print(f"static threshold misfit = {delta_c:.5f}")
print(f"static threshold stress K*delta_c = {K*delta_c:.4f} eV/nm^2"
      f" = {K*delta_c*to_Nm:.4f} N/m")
print(f"path kernel rate {rate_kernel:.6f}, formula {rate_formula:.6f} 1/nm")
print(f"3 walls in box: energy {e3_units:.3f} (fermions 14, crossing 3)")
print(f"lattice, 12 sites, 3 walls: eigenvalue {tops[3]:.6f},"
      f" product {fermi3:.6f}")
for gain, count, law in filling:
    print(f"lattice 8000 sites, gain {gain}: {count} walls, law {law:.1f}")
print("excess misfit | m (eV/nm) | rho (1/nm) | spacing (nm)")
widths = []
for excess in (1e-5, 4e-5, 1.6e-4):
    m = K * b * excess
    rho = np.sqrt(2 * Sigma * m) / (pi * kT)
    assert abs(density_min(m, 0.0) / rho - 1) < 1e-4
    print(f"  {excess:.1e} | {m:.3e} | {rho:.5f} | {1/rho:.2f}")
    widths.append((excess, rho, density_min(m, a_eff)))
print(f"wall-array repulsion / (4 eps0 exp(-r/xi)) = {repulsion_ratio:.4f}")
print(f"kappa = {kappa:.3f} 1/nm, scattering length a = {a_eff:.3f} nm")
print(f"two walls on 40 nm ring: k = {k_num:.6f}, rod formula {k_rod:.6f} 1/nm")
for excess, rho, rho_w in widths:
    print(f"  {excess:.1e}: a*rho = {a_eff*rho:.3f},"
          f" spacing with width {1/rho_w:.2f} nm")
for excess, rho, _ in widths:
    print(f"  {excess:.1e}: collision length Sigma/(kT rho^2) ="
          f" {Sigma/(kT*rho**2):.0f} nm")
print(f"substrate: Young {young_GPa:.0f} GPa, Poisson {poisson} (rough)")
print(f"substrate repulsion A = {A:.5f} eV nm, A*Sigma/kT^2 = {coupling:.3f}")
print(f"lambda = {lam:.3f}, density factor 1/lambda = {1/lam:.3f}")
print(f"row-chain wall energy = {e_min:.5f} eV/nm")
print(f"row pinning barrier = {pinning:.2e} eV/nm")
print(f"pinning / wandering scale = {pinning/wander_scale:.1e}")
print(f"harmonic thermal shift of wall, continuous rows = {shift40:.4f} eV/nm")
print(f"  by wave-number integral = {shift_direct:.4f} eV/nm")
print(f"  change from 40 to 80 rows = {shift80-shift40:.1e} eV/nm")
print(f"  relative to eps0 = {shift40/eps0:.3f}")
print(f"threshold misfit with this shift = {(e_min+shift40)/(K*b):.4f}")
pair_cost = np.sqrt(K * G) * (3 * b)**2 / (2 * pi)
print(f"dislocation pair, one component, no corrugation: cost per e-fold ="
      f" {pair_cost:.3f} eV = {pair_cost/kT:.1f} kT")
print("OK")
```

Running it gives:

```
temperature 300 K, kT = 0.02585 eV
b = 0.26 nm, row spacing d = 0.390 nm
K = 10.0 eV/nm^2, G = 3.333 eV/nm^2, V = 0.05 eV/nm^2
corrugation per atom 2V*area = 17.6 meV
wall energy eps0 = 0.2341 eV/nm
wall width scale xi = 0.5852 nm
stiffness Sigma = 0.07803 eV/nm
static threshold misfit = 0.09003
static threshold stress K*delta_c = 0.9003 eV/nm^2 = 0.1442 N/m
path kernel rate 0.016350, formula 0.016350 1/nm
3 walls in box: energy 13.916 (fermions 14, crossing 3)
lattice, 12 sites, 3 walls: eigenvalue 5.148115, product 5.148115
lattice 8000 sites, gain 0.001: 113 walls, law 113.9
lattice 8000 sites, gain 0.004: 227 walls, law 227.8
excess misfit | m (eV/nm) | rho (1/nm) | spacing (nm)
  1.0e-05 | 2.600e-05 | 0.02480 | 40.32
  4.0e-05 | 1.040e-04 | 0.04960 | 20.16
  1.6e-04 | 4.160e-04 | 0.09921 | 10.08
wall-array repulsion / (4 eps0 exp(-r/xi)) = 0.9994
kappa = 10.455 1/nm, scattering length a = 2.796 nm
two walls on 40 nm ring: k = 0.091274, rod formula 0.091302 1/nm
  1.0e-05: a*rho = 0.069, spacing with width 44.02 nm
  4.0e-05: a*rho = 0.139, spacing with width 23.83 nm
  1.6e-04: a*rho = 0.277, spacing with width 13.70 nm
  1.0e-05: collision length Sigma/(kT rho^2) = 4907 nm
  4.0e-05: collision length Sigma/(kT rho^2) = 1227 nm
  1.6e-04: collision length Sigma/(kT rho^2) = 307 nm
substrate: Young 130 GPa, Poisson 0.34 (rough)
substrate repulsion A = 0.00469 eV nm, A*Sigma/kT^2 = 0.548
lambda = 1.393, density factor 1/lambda = 0.718
row-chain wall energy = 0.23259 eV/nm
row pinning barrier = 8.93e-06 eV/nm
pinning / wandering scale = 8.0e-06
harmonic thermal shift of wall, continuous rows = -0.0816 eV/nm
  by wave-number integral = -0.0816 eV/nm
  change from 40 to 80 rows = -2.7e-11 eV/nm
  relative to eps0 = -0.349
threshold misfit with this shift = 0.0581
dislocation pair, one component, no corrugation: cost per e-fold = 0.559 eV = 21.6 kT
OK
```
